**Definitions and conventions**

A crystal is represented by a supercell of volume \(V\), repeated on lattice vectors \(\mathbf R\) with reciprocal vectors \(\mathbf G\). The cell has a fixed shape and an edge \(L\), so \(V\propto L^3\). Units are SI, \(e>0\) is the proton charge, and an electron in an electrostatic potential \(\phi\) has potential energy \(-e\phi\). For a charge \(\rho\) belonging to one cell, \(\rho(\mathbf G)=\int\rho(\mathbf r)\,e^{-i\mathbf G\cdot\mathbf r}\,d^3r\).

Poisson's equation fixes a periodic potential only up to a constant. The constant is fixed here by setting the cell average of \(\phi\) to zero, which means dropping the \(\mathbf G=0\) Fourier component. The same rule holds in the host cell and in the defect cell. Let \(\Delta\rho\) be the total charge (nuclei and electrons) of the defect cell minus that of the host cell, per cell, with the defect at the origin. Poisson's equation is linear and both potentials have zero mean, so their difference is

\[
\Delta\phi(\mathbf r)=\frac1V\sum_{\mathbf G\neq0}\frac{\Delta\rho(\mathbf G)}{\varepsilon_0G^2}\,e^{i\mathbf G\cdot\mathbf r},\qquad \langle\Delta\phi\rangle_{\rm cell}=0. \tag{1}
\]

The moments of \(\Delta\rho\) about the origin are

\[
Q=\int\Delta\rho\,d^3r,\quad p_i=\int x_i\,\Delta\rho\,d^3r,\quad M_{ij}=\int x_ix_j\,\Delta\rho\,d^3r,
\]
\[
M_2=\sum_iM_{ii}=\int r^2\Delta\rho\,d^3r,\qquad \Theta_{ij}=M_{ij}-\tfrac13M_2\delta_{ij}.
\]

Two assumptions hold throughout: \(\Delta\rho\) is localised in a region small compared with \(L\), and it does not change with \(V\). "Far" means outside that region and all its images. Only the electrostatic potential is treated; an exchange-correlation potential of LDA or GGA form is unchanged wherever the density is unchanged. Numerical checks come from the program printed after this text.

**1. A point charge inside a shell**

Take \(+q\) at the origin and \(-q\) spread evenly on a sphere of radius \(a\), in empty space. By Gauss's law the field vanishes outside, so \(\phi_{\rm iso}=0\) for \(r>a\) with the zero at infinity. Inside, only the point charge makes a field, and continuity at \(r=a\) gives \(\phi_{\rm iso}=\frac{q}{4\pi\varepsilon_0}\left(\frac1r-\frac1a\right)\). Its volume integral is

\[
\int\phi_{\rm iso}\,d^3r=\frac{q}{\varepsilon_0}\int_0^a\Big(r-\frac{r^2}{a}\Big)dr=\frac{q}{\varepsilon_0}\Big(\frac{a^2}{2}-\frac{a^2}{3}\Big)=\frac{qa^2}{6\varepsilon_0}.
\]

The point charge adds nothing to \(M_2\) and the shell gives \(M_2=-qa^2\), so the integral equals \(-M_2/(6\varepsilon_0)\).

Put one such object in each cell, with spheres that do not touch. The sum of the isolated potentials is zero between the spheres and has mean \(qa^2/(6\varepsilon_0V)\). Subtracting the mean to obey (1) leaves the constant \(-qa^2/(6\varepsilon_0V)=M_2/(6\varepsilon_0V)\) between the spheres. The object makes no field outside itself, yet the reported far potential moves, because the zero of potential has moved. For \(a\to0\) the charges cancel and the shift vanishes, as it must.

**2. Any spherical neutral charge**

Let \(\Delta\rho\) be spherical with \(Q=0\), and \(\nabla^2\phi_{\rm iso}=-\Delta\rho/\varepsilon_0\). The function \(w=r^2/6\) has \(\nabla^2w=1\), since \(\nabla^2r^2=2+2+2\). Green's second identity on a ball of radius \(R_b\) reads

\[
\int\big(\phi_{\rm iso}\nabla^2w-w\nabla^2\phi_{\rm iso}\big)d^3r=\oint\Big(\phi_{\rm iso}\frac{R_b}{3}-\frac{R_b^2}{6}\,\partial_r\phi_{\rm iso}\Big)R_b^2\,d\omega,
\]

with \(d\omega\) the element of solid angle. The right side vanishes as \(R_b\to\infty\) if \(\phi_{\rm iso}\) falls faster than \(r^{-3}\) and its radial derivative faster than \(r^{-4}\). For a spherical neutral charge, Gauss's law makes the field at \(r\) proportional to the charge left outside \(r\), so exponential localisation is ample. The left side is \(\int\phi_{\rm iso}\,d^3r+\frac{1}{6\varepsilon_0}\int r^2\Delta\rho\,d^3r\), and therefore

\[
\int\phi_{\rm iso}\,d^3r=-\frac{M_2}{6\varepsilon_0}. \tag{2}
\]

The image sum \(\Phi(\mathbf r)=\sum_{\mathbf R}\phi_{\rm iso}(\mathbf r-\mathbf R)\) converges absolutely, is periodic, and solves Poisson's equation for the repeated charge. Its mean is \(\frac1V\int_{\rm cell}\sum_{\mathbf R}\phi_{\rm iso}(\mathbf r-\mathbf R)\,d^3r=\frac1V\int\phi_{\rm iso}\,d^3r\), because the translated cells tile space. The difference \(\Delta\phi-\Phi\) is periodic and harmonic, so its Fourier coefficients obey \(G^2c_{\mathbf G}=0\) and only the constant survives. Zero mean makes the constant minus the mean of \(\Phi\):

\[
\Delta\phi(\mathbf r)=\sum_{\mathbf R}\phi_{\rm iso}(\mathbf r-\mathbf R)+\frac{M_2}{6\varepsilon_0V},\qquad \Delta\phi_{\rm far}=\frac{M_2}{6\varepsilon_0V}. \tag{3}
\]

The shape of the cell did not enter, only its volume.

A pair of Gaussians tests (2) in closed form. For \(\rho=q\,(2\pi\sigma^2)^{-3/2}e^{-r^2/2\sigma^2}\) try \(u=r\phi=\frac{q}{4\pi\varepsilon_0}\operatorname{erf}(r/\sqrt2\sigma)\). Then \(u'=\frac{q}{4\pi\varepsilon_0}\sqrt{2/\pi}\,\sigma^{-1}e^{-r^2/2\sigma^2}\) and \(u''=-(r/\sigma^2)\,u'\). Since \(\nabla^2\phi=u''/r\) and \(\sqrt{2/\pi}/(4\pi)=(2\pi)^{-3/2}\), this is \(-\rho/\varepsilon_0\), as required. For \(+q\) of width \(\sigma_1\) and \(-q\) of width \(\sigma_2\), writing \(\operatorname{erf}=1-\operatorname{erfc}\),

\[
\int\phi_{\rm iso}\,d^3r=\frac{q}{\varepsilon_0}\int_0^\infty r\Big[\operatorname{erfc}\frac{r}{\sqrt2\sigma_2}-\operatorname{erfc}\frac{r}{\sqrt2\sigma_1}\Big]dr .
\]

Integration by parts gives \(\int_0^\infty r\operatorname{erfc}(\alpha r)\,dr=\frac{\alpha}{\sqrt\pi}\int_0^\infty r^2e^{-\alpha^2r^2}dr=\frac{\alpha}{\sqrt\pi}\cdot\frac{\sqrt\pi}{4\alpha^3}=\frac{1}{4\alpha^2}\), which is \(\sigma^2/2\) for \(\alpha=1/(\sqrt2\sigma)\). The integral is \(q(\sigma_2^2-\sigma_1^2)/(2\varepsilon_0)\). Each Cartesian direction of a Gaussian has variance \(\sigma^2\), so \(M_2=3q(\sigma_1^2-\sigma_2^2)\), and \(-M_2/(6\varepsilon_0)\) is the same expression.

With round values \(q=4e\), \(\sigma_1=0.05\) nm, \(\sigma_2=0.10\) nm, the moment is \(M_2=3\cdot4\,(0.0025-0.0100)=-0.0900\ e\,\mathrm{nm^2}\). With \(e/(6\varepsilon_0)=3.0159\) V nm, (2) gives \(0.0900\times3.0159=0.2714\ \mathrm{V\,nm^3}\), and quadrature of \(\phi_{\rm iso}\) gives 0.27143. The program evaluates (1) by an explicit sum over \(\mathbf G\) at three far points in each of four cells and asserts agreement with (3) to a relative \(10^{-6}\). The plateau is \(-0.271427\) V for \(L=1\) nm, \(-0.080423\) V for 1.5 nm and \(-0.033928\) V for 2 nm. A tetragonal cell of \(1.20\times1.20\times2.344\ \mathrm{nm^3}\), equal in volume to the 1.5 nm cube, also gives \(-0.080423\) V. The full profile is tested inside the cloud, at \((0.15,0.05,0)\) nm with \(L=1\) nm: the \(\mathbf G\) sum is 3.818802 V, the image sum 4.090229 V, and their difference is \(-0.271427\) V.

**3. A charge of any shape**

Without spherical symmetry the traceless multipole moments need not vanish; when one survives, \(\phi_{\rm iso}\) has a power-law tail, and (2) can fail to have a unique meaning. Expanding the exponential in \(\Delta\rho(\mathbf G)\) with \(Q=0\) and \(\mathbf p=0\) gives \(\Delta\rho(\mathbf G)=-\tfrac12G_iG_jM_{ij}+O(G^3)\) (repeated indices summed), so

\[
\frac{\Delta\rho(\mathbf G)}{\varepsilon_0G^2}\to-\frac{M_2}{6\varepsilon_0}-\frac{\hat G_i\hat G_j\Theta_{ij}}{2\varepsilon_0}\qquad(G\to0).
\]

The limit, which would be \(\int\phi_{\rm iso}\), depends on the direction \(\hat{\mathbf G}\) unless \(\Theta=0\), and then it reproduces (2). The general case needs the periodic Green function

\[
\psi(\mathbf r)=\frac1V\sum_{\mathbf G\ne0}\frac{e^{i\mathbf G\cdot\mathbf r}}{\varepsilon_0G^2}.
\]

Inserting the definition of \(\Delta\rho(\mathbf G)\) in (1) gives \(\Delta\phi(\mathbf r)=\int\Delta\rho(\mathbf r')\,\psi(\mathbf r-\mathbf r')\,d^3r'\). Three properties of \(\psi\) are used.

First, the Laplacian brings down \(-G^2\), and \(\frac1V\sum_{\text{all }\mathbf G}e^{i\mathbf G\cdot\mathbf r}=\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)\), whose \(\mathbf G=0\) term is \(1/V\). Hence

\[
\nabla^2\psi=-\frac1{\varepsilon_0}\Big[\sum_{\mathbf R}\delta(\mathbf r-\mathbf R)-\frac1V\Big],\qquad \nabla^2\psi=\frac{1}{\varepsilon_0V}\ \text{ off the lattice.} \tag{4}
\]

Dropping \(\mathbf G=0\) thus gives each unit charge a uniform compensating background. Second, \(\mathbf G\to-\mathbf G\) shows \(\psi(-\mathbf r)=\psi(\mathbf r)\). Third, with \(\mathbf G=\mathbf g/L\) and \(V=vL^3\), where \(\mathbf g\) and \(v\) depend only on the shape, \(\psi=f(\mathbf r/L)/(\varepsilon_0L)\) for a fixed function \(f\). An \(n\)-th derivative of \(\psi\) at fixed \(\mathbf r/L\) then scales as \(L^{-(n+1)}\).

Let \(\Delta\rho\) vanish outside a radius \(a\), and let \(\mathbf r\) be farther than \(a\) from every lattice point. In the ball \(|\mathbf r'|\le a\), \(\psi(\mathbf r-\mathbf r')\) is by (4) the polynomial \(r'^2/(6\varepsilon_0V)\) plus a harmonic function of \(\mathbf r'\). The harmonic part stays harmonic in a slightly larger ball, so its Taylor series, grouped by total degree, converges uniformly for \(|\mathbf r'|\le a\), and the expansion in \(\mathbf r'\) can be integrated degree by degree:

\[
\Delta\phi(\mathbf r)=Q\psi-p_i\partial_i\psi+\tfrac12M_{ij}\partial_i\partial_j\psi+\sum_{n\ge3}\frac{(-1)^n}{n!}M_{i_1\dots i_n}\partial_{i_1}\!\cdots\partial_{i_n}\psi,
\]

with \(M_{i_1\dots i_n}=\int x_{i_1}\cdots x_{i_n}\Delta\rho\,d^3r\). In the second-order term put \(M_{ij}=\Theta_{ij}+\frac13M_2\delta_{ij}\). The trace part is \(\frac12\cdot\frac13M_2\nabla^2\psi=M_2/(6\varepsilon_0V)\) by (4). For \(n\ge3\), a symmetric tensor is a traceless tensor \(\tilde M\) plus terms carrying a factor \(\delta_{i_ai_b}\). Each such term produces \(\nabla^2\psi\) with \(n-2\ge1\) further derivatives acting on it, and the derivative of the constant \(1/(\varepsilon_0V)\) is zero. So

\[
\Delta\phi(\mathbf r)=Q\psi-p_i\partial_i\psi+\frac{M_2}{6\varepsilon_0V}+\tfrac12\Theta_{ij}\partial_i\partial_j\psi+\sum_{n\ge3}\frac{(-1)^n}{n!}\tilde M_{i_1\dots i_n}\partial_{i_1}\!\cdots\partial_{i_n}\psi. \tag{5}
\]

At fixed \(\mathbf r/L\) the terms scale as \(L^{-1}\), \(L^{-2}\), \(L^{-3}\), \(L^{-3}\) and \(L^{-(n+1)}\). For a spherical neutral charge every traceless tensor vanishes, since no nonzero symmetric traceless tensor of rank one or more is unchanged by all rotations, and (5) returns (3). The general statement is therefore conditional. If \(Q=0\), \(\mathbf p=0\) and \(\Theta=0\),

\[
\Delta\phi_{\rm far}=\frac{M_2}{6\varepsilon_0V}+O\big(V^{-(l+1)/3}\big), \tag{6}
\]

where \(l\ge3\) is the lowest surviving multipole order. Neutrality alone is not enough. For a finite set of spherical Gaussians centred near the origin, in place of a sharp radius, (5) holds up to terms of the size of their tails at the observation point. For other charges with unbounded tails the infinite series can diverge, even where the tail is negligible, and only its leading terms are then useful.

For a localised charge with no net charge, dipole or traceless quadrupole, the far potential shifts by \(M_2/(6\varepsilon_0V)\), up to higher multipole terms that fall faster with cell size. It remains to test those terms and the effect of a surviving dipole or quadrupole, and to apply the result to model charges and to removed or substituted atoms.

Numerical values quoted here were computed with a short program.
